\section*{Thermionic Current from a Two-Dimensional Electron Gas into a Metal Edge, part 2}

A metal fills $x<0$. A two-dimensional electron gas in the plane $z=0$, $x>0$ meets it along the line $x=0$. We seek the thermionic current per unit length of this line.

In atomic units, $\hbar=m_e=e=1$. The temperature is $T$, $\theta=k_BT$, $m$ is the isotropic in-plane mass, $g$ the degeneracy and $f$ the Fermi function. The barrier top lies $\Phi$ above the metal's Fermi level, image lowering included. The wave number along the edge, $k_\parallel$, is conserved; longitudinal energy belongs to motion towards the metal. With unit transmission above the top, none below and $\Phi\gg\theta$, the one-way current is
\begin{equation}
J_0=\frac{g\sqrt{2\pi m}}{4\pi^2}\,\theta^{3/2}e^{-\Phi/\theta}.
\label{law}
\end{equation}
Equivalently, $J_0=A_2T^{3/2}e^{-\Phi/k_BT}$; Richardson's bulk law has $T^2$. The relative degeneracy correction is $-e^{-\Phi/\theta}/2^{3/2}$. With $k(E)$ the wave number at energy $E$ above the subband bottom at the top, counting modes gives
\begin{equation}
J_0=\frac{g}{4\pi^2}\int_0^\infty dE\,2k(E)f(E)
=\frac{g}{2\pi}\int_0^\infty dE\,\frac{k(E)}{\pi}f(E).
\label{modes}
\end{equation}
With $n_t$ the equilibrium density at the top, the emission velocity is
\begin{equation}
v_R=\frac{J_0}{n_t}
=\frac{\sqrt{2\pi m}\,\theta^{3/2}}{4\pi^2}\frac{2\pi}{m\theta}
=\sqrt{\frac{\theta}{2\pi m}} .
\label{vr}
\end{equation}
A hard-wall well of width $L$ has levels $\epsilon_n=\pi^2n^2/(2mL^2)$ above the band edge. Its subband currents add, so $\theta^{3/2}$ is multiplied by a sum which, for $L\gg\lambda=\sqrt{2\pi/(m\theta)}$, is
\begin{equation}
\sum_{n=1}^{\infty}e^{-\epsilon_n/\theta}\simeq\frac{L}{\lambda}-\frac12 .
\label{sum}
\end{equation}

The example is a GaN well between AlN barriers at 500 K: $\theta=0.04309$ eV, $m=0.20$, $g=2$, relative permittivity $\varepsilon_r=9$, $L=3$ nm, $\Phi=0.60$ eV and sheet density $10^{12}$ cm$^{-2}$. Its ideal current is $J_0=0.401\ \mu$A/mm.

The "metal test" in the closing output is a lattice check: the transmissions of a metal strip's 51 open modes into one chain sum to 0.8330, below the limit of one set by unitarity.

\subsection*{What a temperature plot shows}

Suppose data obeying the $T^{3/2}$ law are plotted as $\ln(J_0/T^2)$ against $1/\theta$. Apart from a constant, the ordinate is $-\Phi/\theta-\tfrac12\ln\theta$. Since $d\ln\theta/d(1/\theta)=-\theta$, minus the slope is
\begin{equation}
\Phi_{\rm app}=\Phi-\frac{\theta}{2}.
\end{equation}
At 500 K this is 0.578 eV instead of 0.600 eV. A $T^2$ law matched in value and slope at 500 K would overestimate the 300 K current by the factor $\sqrt{0.6}\,\exp[\tfrac12(500/300-1)]=1.08$. The exponent is therefore hard to read from such data. A linear change of $\Phi$ with temperature leaves the fitted exponent alone, but a departure from linearity of less than 1 meV between 300 and 500 K can hide it.

For thicker wells, let the barrier be measured from the first subband. Differentiating the subband sum $L/\lambda-\tfrac12$, with $\lambda\propto T^{-1/2}$, gives the prefactor's local power
\begin{equation}
p\simeq\frac32+\frac{1/2}{1-\lambda/(2L)}-\frac{\pi\lambda^2}{4L^2}.
\end{equation}
The last term removes the first level's energy. At 30 nm this is $1.5+0.5709-0.0485=2.0224$, and at 300 nm it is 2.006, as found from the explicit sums. The power passes slightly above 2 before settling there. At 3 nm, where this expansion does not apply, the sum gives 1.500.

\subsection*{Electrostatics of the depleted edge}

The size of tunnelling depends on the barrier's shape. Take a uniform medium of permittivity $\varepsilon$; in atomic units $\varepsilon=\varepsilon_r/(4\pi)$. A fixed positive sheet charge $\sigma$, equal to the bulk electron density, lies in the plane of the gas. Electrons are absent for $0<x<W$. Beyond $W$ the gas is treated as an equipotential, at potential $V_b$ relative to the metal.

For $z>0$ the potential $\varphi$ obeys Laplace's equation. By symmetry in $z$, Gauss's law gives $\varphi_z=-\sigma/(2\varepsilon)$ just above the depleted sheet. The other conditions are $\varphi_x=0$ on the sheet for $x>W$ and $\varphi_z=0$ on the metal wall. Put $\zeta=x+iz$ and
\begin{equation}
F(\zeta)=\varphi_x-i\varphi_z
=\frac{\sigma}{\pi\varepsilon}
\left[\operatorname{arccosh}\frac W\zeta+\frac{i\pi}{2}\right].
\end{equation}
This function is analytic in the quadrant $x,z>0$, so its parts are the derivatives of a harmonic potential. The three boundaries are checked in turn.

On the sheet for $x<W$, $W/x>1$ and the inverse function is real. Thus $\varphi_z=-\sigma/(2\varepsilon)$, as required, and
\begin{equation}
\varphi_x=\frac{\sigma}{\pi\varepsilon}\operatorname{arccosh}\frac Wx .
\label{field}
\end{equation}
For $x>W$, approached from above, $\operatorname{arccosh}(W/x)=-i\arccos(W/x)$. Then $F=i(\sigma/\pi\varepsilon)\arcsin(W/x)$, so $\varphi_x=0$. The net sheet charge, $-2\varepsilon\varphi_z=(2\sigma/\pi)\arcsin(W/x)$, joins $\sigma$ continuously at $W$ and tends to zero in the bulk. On the wall $\zeta=iz$, and $\operatorname{arccosh}(-iW/z)=\operatorname{arcsinh}(W/z)-i\pi/2$. Hence $F$ is real and $\varphi_z=0$. At large distance $F$ falls as $1/\zeta$.

Let $u=x/W$. The derivative of $\operatorname{arccosh}(1/u)$ is $-1/(u\sqrt{1-u^2})$, so integration by parts gives
\begin{equation}
\varphi(x)=\frac{\sigma W}{\pi\varepsilon}
\left[u\operatorname{arccosh}\frac1u+\arcsin u\right].
\end{equation}
At $u=1$ the bracket is $\pi/2$, so
\begin{equation}
V_b=\frac{\sigma W}{2\varepsilon},\qquad W=\frac{2\varepsilon V_b}{\sigma}.
\end{equation}

\subsection*{Band bending and image lowering}

The density of states in the gas is $gm/(2\pi)$. If its Fermi level lies $E_F$ above the bulk subband bottom, integrating the Fermi function gives
\begin{equation}
n=\frac{gm\theta}{2\pi}\ln\left(1+e^{E_F/\theta}\right).
\end{equation}
For $10^{12}$ cm$^{-2}$ at 500 K, $E_F=-0.0491$ eV.

An electron at distance $x$ from the metal is attracted by an opposite image charge at distance $2x$, with force $1/[4\pi\varepsilon(2x)^2]$. Integrating from far away gives the energy $-1/(16\pi\varepsilon x)$. With $\Phi_b$ the barrier without image lowering,
\begin{equation}
U(x)=\Phi_b-\varphi(x)-\frac{1}{16\pi\varepsilon x},
\qquad \Phi=\max U,\qquad V_b=\Phi_b+E_F .
\end{equation}
The requirement $\Phi=0.60$ eV gives $\Phi_b=0.6766$ eV, $V_b=0.6275$ eV and $W=62.4$ nm. The top lies at 1.155 nm, where the electrostatic field is
\begin{equation}
\frac{2V_b}{\pi W}\operatorname{arccosh}\frac{W}{x}
=0.00640\times4.68=0.0300\ \text{V/nm}=0.300\ \text{MV/cm}.
\end{equation}
The lowering of 0.077 eV has two parts: 0.035 eV of image energy and 0.042 eV of band bending already reached at the top. Using $\Phi_b$ in place of $\Phi$ would reduce the current by $e^{0.0766/0.04309}=5.9$.

The field is about a tenth of GaN's breakdown field, roughly 3 MV/cm. It grows logarithmically towards the metal in this model, so the comparison applies at the barrier top. The model also gives the charge no thickness, although the top is closer to the metal than the well is wide. Fixed charge placed on the two faces of the well would lower the field at the top, in the middle of the well, by about 10\%. The abrupt depletion edge is also an idealization: if the electron density follows the local potential self-consistently, the field at the top is 0.292 instead of 0.300 MV/cm.

\subsection*{Tunnelling and reflection}

Let $P(E)$ be the transmission at longitudinal energy $E$, measured from the Fermi level. Substituting $k_\parallel=\sqrt{2m\theta}\,u$ in the transverse integral gives $\int dk_\parallel f=\sqrt{2\pi m\theta}\,S(E)$, where
\begin{equation}
S(E)=\frac1{\sqrt\pi}\int_{-\infty}^{\infty}
\frac{du}{1+e^{u^2+E/\theta}} .
\end{equation}
The one-way current is then $J_0$ multiplied by
\begin{equation}
R=\frac{e^{\Phi/\theta}}{\theta}\int dE\,P(E)S(E),
\end{equation}
with the integral starting at the bulk subband bottom. For a step in $P$ and $S\simeq e^{-E/\theta}$, $R=1$.

Below the top, a wave decays at the local rate $\sqrt{2m(U-E)}$. Squaring the amplitude gives the WKB estimate
\begin{equation}
P(E)\simeq\exp\left[-2\int_{U>E}dx\sqrt{2m(U-E)}\right].
\end{equation}
With $P=1$ above the top, $R=1.68$. This estimate includes tunnelling but not reflection above the barrier.

A numerical wave solution of the same profile includes both. It uses mass 0.20 throughout and cuts the potential off at $-0.40$ eV in the metal. An electron at the barrier top then gains 1.0 eV and has the speed of a free electron of 5 eV. The result is $R=0.79$: in this model reflection removes more current than tunnelling adds. The value depends on the metal model: cutting the potential off at $-0.10$ or $-3.0$ eV instead gives $R=0.90$ or $0.48$. The image energy also matters. It was computed with the static permittivity, while a fast electron may see the high-frequency value, about 5.35. Using that value for the image alone, with $\Phi$ still 0.60 eV, would raise $\Phi_b$ to 0.697 eV and give $R=0.72$. At 0.20 eV below the top, the logarithm of the transmission is $-17.98$ by WKB and $-17.72$ by the wave solution, so the transmissions differ by a factor 1.3. A self-consistent electron density in place of the abrupt depletion edge changes the two factors from 1.68 and 0.79 to 1.66 and 0.78; placing the fixed charge on the faces of the well as well gives 1.62 and 0.75.

At 300 K and the same sheet density, the two factors rise to 2.80 and 1.33. The profile has hardly changed, but the weight $e^{(\Phi-E)/\theta}/\theta$ of energies below the top has grown. Near 500 K this variation of $R$ lowers the prefactor's local power of $T$ by about 0.5 in the wave solution (0.35 with the metal cutoff at $-3.0$ eV) and 0.7 in the WKB estimate. That is comparable with the difference between the $T^{3/2}$ and $T^2$ laws, so the power 3/2 describes the ideal law and should not be expected in data from this contact.

At $10^{13}$ cm$^{-2}$ and 500 K, with $\Phi$ again held at 0.60 eV, the depletion width is 9.4 nm and the field at the top 2.5 MV/cm. The factors become 86 and 138; cutting the potential off at $-3.0$ eV in the metal changes the second to 78. The depletion width is now only about three well widths, and the electrostatic idealizations matter: a self-consistent electron density lowers 86 and 138 to about 60 and 90, and fixed charge on the faces of the well lowers them further to about 27 and 38, with a field of 1.6 MV/cm at the top. The thermionic law then describes a small part of the current. The top lies only 0.40 nm from the metal, where a continuum image potential is doubtful, so these factors show the failure of the law but do not predict a contact current.

\subsection*{Scattering on the way to the top}

Let electrons drift and diffuse towards the metal with constant flux $j$. With diffusion coefficient $D$, their flux in the positive $x$ direction is
\begin{equation}
-Dn'-\frac D\theta nU'=-j .
\end{equation}
Multiplication by $e^{U/\theta}/D$ turns this into $(ne^{U/\theta})'=(j/D)e^{U/\theta}$. At the top, $x=x_t$, take $n=j/v_R$. Integration to $W$ gives
\begin{equation}
n(W)e^{U(W)/\theta}-\frac{j}{v_R}e^{\Phi/\theta}
=\frac jD\int_{x_t}^{W}e^{U/\theta}dx .
\end{equation}
Without diffusion resistance the flux would be $j_0=v_Rn(W)e^{[U(W)-\Phi]/\theta}$. Multiplying the previous equation by $v_Re^{-\Phi/\theta}$ gives $j_0-j=jv_R/v_D$, or
\begin{equation}
\frac j{j_0}=\frac1{1+v_R/v_D},\qquad
v_D=\frac{D}{\int_{x_t}^{W}e^{(U-\Phi)/\theta}dx}.
\end{equation}
A rough mobility of 500 cm$^2$/Vs gives $D=500\times0.04309=21.5$ cm$^2$/s by the nondegenerate Einstein relation. With $v_R=7.77\times10^6$ and $v_D=8.05\times10^7$ cm/s, the factor is 0.91. The effective length $D/v_D$ is 2.7 nm. The mean free path is $D/(2v_R)=14$ nm, from $D=\theta\tau/m$ and mean speed $\pi v_R$, where $\tau$ is the scattering time. Since the path is longer, the crossing is nearly collisionless, and the diffusion factor is an estimate.

\subsection*{Band shape and other subbands}

For a nonparabolic band take $\mathcal E(1+\alpha\mathcal E)=(k^2+\pi^2/L^2)/(2m)$, with $\alpha$ the inverse of a rough gap of 3.4 eV. Let $E_1$ be the energy at $k=0$ and $\mathcal E=E_1+E$. Subtracting the equation at $k=0$ leaves
\begin{equation}
\frac{k^2}{2m}=E(b+\alpha E),\qquad b=1+2\alpha E_1 .
\end{equation}
The current is proportional to the mode number, hence to $k$, averaged with the Boltzmann factor. For $E_1=0.197$ eV, $\sqrt b=1.056$; the remaining term brings the current factor to 1.065.

In the same hard-wall estimate, the second subband lies 0.50 eV higher and has relative weight $10^{-5}$. The degeneracy correction is $-3\times10^{-7}$. Both are negligible here.

\subsection*{The model beside a real device}

GaN quantum-well channels can hold more than $10^{13}$ cm$^{-2}$, over ten times the example's density. Already at $10^{13}$ cm$^{-2}$, tunnelling breaks the assumption of a closed barrier and raises the estimate by a factor between some tens and about a hundred for the stated $\Phi$, depending on the electrostatic and metal models. In the low-density example, combining the band-shape and diffusion factors with $R=0.79$ or $1.68$ by simple multiplication gives 0.31 or 0.66 $\mu$A/mm. The band shape also alters the decay under the barrier, which lowers the second value to about 0.64 $\mu$A/mm. These are estimates, not bounds. An error of 0.05 eV in $\Phi$ alone changes the current by a factor 3.2. A depleting gate would also alter the edge field, and the well's polarization charges, interface states and patches of lower barrier are not sized here. The numerical output following the text lists the inputs and the main results.

\section*{Calculated quantities}
\begin{verbatim}
mass 0.20 m_e; degeneracy 2; permittivity 9.0
temperature 500 K; kT 0.04309 eV
barrier top 0.60 eV; well width 3.0 nm
sheet density 1.0e+12 cm^-2; mobility 500 cm2/Vs
gap for band correction 3.4 eV
metal floor in wave solution -0.40 eV
prefactor A2 0.04006 mA/(mm K^1.5)
prefactor times T^1.5 447.88 mA/mm
Boltzmann factor 8.9591e-07
one-way current J0 4.0126e-04 mA/mm
one-way current J0 0.4013 uA/mm
J0 by direct integration 4.0126e-04 mA/mm
J0 at 300 K 1.7331e-08 mA/mm
net current at 0.10 V 3.6855e-03 mA/mm
prefactor temperature power 1.50000
apparent barrier from T^2 plot 0.57846 eV
Richardson current density 5.3832e+00 A/cm2
J0/(Richardson density times well width) 2.485
temperature power, 3 nm well 1.5000
temperature power, 30 nm well 2.0224
temperature power, 300 nm well 2.0058
metal test: 51 open modes, total transmission 0.8330
relative degeneracy correction -3.17e-07
first subband energy 0.1974 eV
second-subband spacing 0.4965 eV
second-subband weight 9.89e-06
nonparabolic current factor 1.0654
emission velocity 7.766e+06 cm/s
diffusion velocity 8.048e+07 cm/s
diffusion current factor 0.9120
edge case: 1.0e+12 cm^-2, 500 K
  Fermi level above subband bottom -0.0491 eV
  bare barrier 0.6766 eV; lowering 0.0766 eV
  depletion 62.43 nm; top at 1.155 nm
  electrostatic field at top 0.300 MV/cm
  current factor: WKB 1.682; wave 0.7933
edge case: 1.0e+12 cm^-2, 300 K
  Fermi level above subband bottom -0.0137 eV
  bare barrier 0.6770 eV; lowering 0.0770 eV
  depletion 65.99 nm; top at 1.149 nm
  electrostatic field at top 0.304 MV/cm
  current factor: WKB 2.799; wave 1.333
edge case: 1.0e+13 cm^-2, 500 K
  Fermi level above subband bottom 0.1169 eV
  bare barrier 0.8240 eV; lowering 0.2240 eV
  depletion 9.36 nm; top at 0.404 nm
  electrostatic field at top 2.455 MV/cm
  current factor: WKB 85.83; wave 138.3
0.20 eV below top: ln transmission WKB -17.980; wave -17.722
\end{verbatim}
